\section*{Belavin–Polyakov lower bound for the gradient energy of polar skyrmions}

\section{Form of the answer}

Take a polarization $\mathbf P=P\,\mathbf n(x,y)$ of fixed magnitude $P>0$, with $|\mathbf n|=1$, uniform along $z$. Its gradient energy density is $(g/2)\sum_{ij}(\partial_iP_j)^2$ with $g>0$, so the energy per unit length along $z$ is
\begin{equation}
E=\frac{gP^2}{2}\int |\nabla\mathbf n|^2\,d^2r,\qquad |\nabla\mathbf n|^2=|\partial_x\mathbf n|^2+|\partial_y\mathbf n|^2. \label{E}
\end{equation}
Two derivatives contribute length$^{-2}$ and the area element length$^{2}$. The integral is therefore a pure number, and $gP^2$ is an energy per length. Replacing $\mathbf n(\mathbf r)$ by $\mathbf n(\mathbf r/\lambda)$ leaves $E$ unchanged, so a lower bound can contain no skyrmion radius. It must be $gP^2$ times a number that depends on the kind of texture. The skyrmion number
\begin{equation}
Q=\frac1{4\pi}\int q\,d^2r,\qquad q=\mathbf n\cdot(\partial_x\mathbf n\times\partial_y\mathbf n), \label{Q}
\end{equation}
is also unchanged by scaling. The reflection $y\to-y$ of the coordinates reverses $Q$ but preserves $E$, so only $|Q|$ can enter. The result is
\begin{equation}
E\ge4\pi gP^2|Q|. \label{bound}
\end{equation}

I assume that $\mathbf n$ is smooth, has finite gradient energy and tends to one direction $\mathbf n_\infty$ far away. The algebra is in atomic units.

\section{Completing the square}

Differentiating $\mathbf n\cdot\mathbf n=1$ gives $\mathbf n\cdot\partial_i\mathbf n=0$. Hence
\begin{equation}
|\mathbf n\times\partial_y\mathbf n|^2=|\mathbf n|^2|\partial_y\mathbf n|^2-(\mathbf n\cdot\partial_y\mathbf n)^2=|\partial_y\mathbf n|^2 .
\end{equation}
Exchanging two vectors in a triple product changes its sign:
\begin{equation}
\partial_x\mathbf n\cdot(\mathbf n\times\partial_y\mathbf n)=-\mathbf n\cdot(\partial_x\mathbf n\times\partial_y\mathbf n)=-q .
\end{equation}
For $\sigma=\pm1$ these two results give
\begin{align}
|\partial_x\mathbf n+\sigma\,\mathbf n\times\partial_y\mathbf n|^2
&=|\partial_x\mathbf n|^2+|\mathbf n\times\partial_y\mathbf n|^2+2\sigma\,\partial_x\mathbf n\cdot(\mathbf n\times\partial_y\mathbf n)\nonumber\\
&=|\nabla\mathbf n|^2-2\sigma q. \label{square}
\end{align}
The left side is non-negative for both signs, so $|q|\le|\nabla\mathbf n|^2/2$ and the integral for $Q$ converges. Multiplying (\ref{square}) by $gP^2/2$ and integrating,
\begin{equation}
E=4\pi gP^2\sigma Q+\frac{gP^2}{2}\int|\partial_x\mathbf n+\sigma\,\mathbf n\times\partial_y\mathbf n|^2d^2r .
\end{equation}
The choice $\sigma=\operatorname{sign}Q$ makes the first term $4\pi gP^2|Q|$, and dropping the second proves (\ref{bound}). For $Q=0$ the bound is $E\ge0$.

The inequality also holds in any part of the plane, with $E$ and $Q$ integrated over that part. There $Q$ need not be an integer. If $\mathbf n$ varies with $z$, each horizontal slice obeys (\ref{bound}), and the extra term $(gP^2/2)|\partial_z\mathbf n|^2$ is non-negative.

\section{Stereographic coordinate}

Rotate the polarization axes so that $\mathbf n_\infty=+\hat{\mathbf z}$; this changes neither $E$ nor $Q$. Let $w=a+ib$ and $D=1+|w|^2$, with
\begin{equation}
\mathbf n=\left(\frac{2a}{D},\frac{2b}{D},1-\frac2D\right). \label{stereo}
\end{equation}
Then $\mathbf n=+\hat{\mathbf z}$ is $w=\infty$. Since $\partial_aD=2a$ and $\partial_bD=2b$,
\begin{align}
\partial_a\mathbf n&=\left(\frac2D-\frac{4a^2}{D^2},-\frac{4ab}{D^2},\frac{4a}{D^2}\right),\nonumber\\
\partial_b\mathbf n&=\left(-\frac{4ab}{D^2},\frac2D-\frac{4b^2}{D^2},\frac{4b}{D^2}\right).
\end{align}
The lengths and the scalar product are
\begin{align}
|\partial_a\mathbf n|^2&=\frac4{D^2}-\frac{16a^2}{D^3}+\frac{16a^2(a^2+b^2+1)}{D^4}=\frac4{D^2},\nonumber\\
\partial_a\mathbf n\cdot\partial_b\mathbf n&=-\frac{16ab}{D^3}+\frac{16ab(a^2+b^2+1)}{D^4}=0,
\end{align}
and $|\partial_b\mathbf n|^2=4/D^2$ by exchange of $a$ and $b$. The two tangent vectors are orthogonal and of equal length, so $\mathbf n\cdot(\partial_a\mathbf n\times\partial_b\mathbf n)=\pm4/D^2$. The sign cannot jump, because the product never vanishes. At $w=0$ the vectors are $-\hat{\mathbf z}$, $2\hat{\mathbf x}$ and $2\hat{\mathbf y}$, which fixes the minus sign. The chain rule gives
\begin{equation}
|\nabla\mathbf n|^2=\frac{4(|w_x|^2+|w_y|^2)}{D^2},\qquad q=-\frac{4J}{D^2},\qquad J=a_xb_y-a_yb_x. \label{J}
\end{equation}

Now let $z=x+iy$ (the complex coordinate from here on), so that $w_x=w_z+w_{\bar z}$ and $w_y=i(w_z-w_{\bar z})$. The cross terms cancel in $|w_x|^2+|w_y|^2=2(|w_z|^2+|w_{\bar z}|^2)$ and in $J=\operatorname{Im}(\bar w_xw_y)=|w_z|^2-|w_{\bar z}|^2$. Therefore
\begin{equation}
\tfrac12|\nabla\mathbf n|^2+q=\frac{8|w_{\bar z}|^2}{D^2},\qquad
\tfrac12|\nabla\mathbf n|^2-q=\frac{8|w_z|^2}{D^2}. \label{excess}
\end{equation}
For $Q<0$ the excess of $E$ over the bound is $gP^2$ times the integral of the first expression; for $Q>0$ it is that of the second. Equality thus requires $w$ to be holomorphic or antiholomorphic, respectively. Where $w=\infty$ the same argument applies to $1/w$, so poles are allowed. Conversely, either condition makes $q$ of one sign everywhere and gives equality. The uniform state is the case $Q=0$.

\section{Why $Q$ is an integer}

Let $f(a,b)$ be smooth, vanish outside a bounded region and have $\int f\,da\,db=0$. Put $F(b)=\int f\,da$, and let $\chi(a)$ be a smooth bump of unit integral. Define
\begin{equation}
A=\int_{-\infty}^{a}[f(a',b)-\chi(a')F(b)]\,da',\quad B=\chi(a)\int_{-\infty}^{b}F(b')\,db'.
\end{equation}
Both vanish outside a bounded region, and $f=\partial_aA+\partial_bB$. By the chain rule,
\begin{equation}
fJ=\partial_x(Ab_y-Ba_y)-\partial_y(Ab_x-Ba_x).
\end{equation}
Far away $|w|\to\infty$, so $A$ and $B$ are zero there and the divergence integrates to zero. Any two functions $f$ with the same integral therefore give the same $\int fJ\,d^2r$, and
\begin{equation}
\int f(w(\mathbf r))\,J\,d^2r=N\int f\,da\,db \label{degree}
\end{equation}
with one constant $N$ for all such $f$.

Choose a target $w_0$ at whose preimages $J\ne0$. Sard's theorem supplies one, since the excluded targets have zero area. Its preimages are isolated and lie in a bounded region, so they are finite in number. Concentrating $f$ near $w_0$ turns (\ref{degree}) into $N=\sum\operatorname{sign}J$, an integer.

Finally let $f$ approach $4/D^2$ through cut-off functions. The limit is allowed because $\int|q|\,d^2r$ is finite. Points with $\mathbf n=\mathbf n_\infty$ and $q\ne0$ are isolated and contribute nothing. With $\int4\,da\,db/D^2=4\pi$, equations (\ref{J}) and (\ref{degree}) give $4\pi Q=-4\pi N$, or $Q=-N$.

The map $w=z^2+0.6\bar z$ shows the cancellation. The target $0.05+0.02i$ has four preimages and $3+0.4i$ has two, but both signed counts are $+2$. Integration over the plane gives $Q=-2$.

\section{Textures at and above the bound}

The single skyrmion $w=e^{i\gamma}z/R$ has
\begin{equation}
\mathbf n=\frac{\bigl(2rR\cos(\phi+\gamma),\,2rR\sin(\phi+\gamma),\,r^2-R^2\bigr)}{r^2+R^2}.
\end{equation}
Here $R$ is the radius at which $\mathbf n$ lies in the plane, $\gamma=0$ is the Néel (radial) form and $\gamma=\pi/2$ a Bloch (azimuthal) form. With $|w_z|^2=1/R^2$ the energy density is $4gP^2R^2/(r^2+R^2)^2$, and
\begin{equation}
E=4\pi gP^2R^2\int_0^\infty\frac{ds}{(s+R^2)^2}=4\pi gP^2,\qquad s=r^2 .
\end{equation}
Each $w_0$ has one preimage with $J>0$, so $Q=-1$. Gradient energy selects neither $R$ nor $\gamma$.

A second case is a disc of reversed polarization bounded by a wall of width $\delta$, $w=e^{i\phi}\sinh(r/\delta)/\sinh(R/\delta)$. For $R\gg\delta$ the polar angle $\theta$ obeys $\sin\theta\simeq\operatorname{sech}[(r-R)/\delta]$ and $|\theta'|\simeq\sin\theta/\delta$. Using $\int\operatorname{sech}^2(u)\,du=2$,
\begin{equation}
E=\pi gP^2\int_0^\infty\left(\theta'^2+\frac{\sin^2\theta}{r^2}\right)r\,dr\simeq2\pi gP^2\left(\frac R\delta+\frac\delta R\right).
\end{equation}
At $R/\delta=3$ this estimate is $1.67$ times the bound; direct integration gives $1.70$.

Direct integration of other textures gives:

\begin{center}
\begin{tabular}{lcc}
$w$ & $Q$ & $E/(4\pi gP^2)$\\
$(z^2-1.2)/(0.7z+1+0.5i)$ & $-2$ & 2.00\\
the same with $y\to-y$ & $+2$ & 2.00\\
$z^2+0.6\bar z$ & $-2$ & 2.56\\
$(z-1)(\bar z+1)$ & $0$ & 1.955
\end{tabular}
\end{center}

For the last row the bound over the whole plane gives only $E\ge0$. Applied separately to the regions of positive and negative $q$, it gives the stronger $E\ge gP^2\int|q|\,d^2r$, which is 1.55 in the units of the table. An implementation can use (\ref{excess}) to locate where a computed texture departs from saturation.

\section{Numbers for a PbTiO$_3$ layer}

The inputs are rough typical values for PbTiO$_3$ in an oxide superlattice: $P=70\ \mu$C/cm$^2$, $g=0.03$ eV\,nm$^3/e^2$, $R=4$ nm and thickness 6 nm. In the units of $g$, $P=4.37\ e/$nm$^2$, so
\begin{equation}
gP^2=0.03\times4.37^2=0.573\ \text{eV/nm},\qquad 4\pi gP^2=7.2\ \text{eV/nm},
\end{equation}
or 0.72 eV/\AA. Over 6 nm this is 43 eV, about 1700 times $kT$ at 300 K. That ratio is not a measure of lifetime: (\ref{bound}) limits the gradient energy at fixed magnitude, not the barrier for removing a skyrmion.

If one skyrmion occupies a cell of radius $L=8$ nm, integrating the density to $L$ gives the fraction $L^2/(L^2+R^2)=0.80$ of both $E$ and $|Q|$. Cutting off the integrals of this profile at a finite radius thus reduces both alike.

\subsection{Bound charge}

The in-plane part of the Bloch form is azimuthal, so $\nabla\cdot\mathbf P=0$. The Néel form carries charge density $-\nabla\cdot\mathbf P$. Without free charge, Gauss's law for a cylinder gives the radial field $-4\pi P_r/\epsilon_b$, where $\epsilon_b$ is the background permittivity. Its energy density is $(\epsilon_b/8\pi)(4\pi P_r/\epsilon_b)^2=2\pi P_r^2/\epsilon_b$. As $P_r^2=P^2(1-n_z^2)$, the required area is, with $k=L^2/R^2$,
\begin{equation}
S=\int_{r<L}(1-n_z^2)\,d^2r=4\pi R^2\int_0^k\frac{t\,dt}{(1+t)^2}=4\pi R^2\left[\ln(1+k)-\frac{k}{1+k}\right]. \label{S}
\end{equation}
For a rough $\epsilon_b=10$, $2\pi P^2/\epsilon_b=17.3$ eV/nm$^3$. With $k=4$, $S\simeq163$ nm$^2$, and the electrostatic energy is about 2800 eV/nm, some 390 times the bound. The field at $r=R$ is 79 MV/cm. Both numbers are for a cylinder much longer than $L$. In a 6 nm slab embedded in the same $\epsilon_b$ the field fringes out through the faces, and the same charge costs about 1700 eV/nm, some 240 times the bound. A frozen polarization with linear background response is not credible at such a field. The estimate means that this unscreened Néel profile would not persist, and that electrostatics favours the Bloch form in the bulk of the layer.

Charge also appears where $P_z$ meets the layer faces. A uniform unscreened layer has the same density, 17.3 eV/nm$^3$, against a gradient density of 0.14 eV/nm$^3$ at the skyrmion centre. A texture with alternating $P_z$ can lower this energy. Measured from the unscreened uniform state, its total energy can then be negative, and (\ref{bound}) does not limit that difference.

\subsection{Anisotropy}

Add $K(1-n_z^2)$ with a rough $K=0.1$ eV/nm$^3$. Equation (\ref{S}) gives $KS=16.3$ eV/nm in the 8 nm cell, more than twice the bound. At 10 and 100 times that radius it is about 100 and 193 eV/nm: the growth is logarithmic, because $1-n_z^2\simeq4R^2/r^2$ far away. This non-negative term preserves the bound, but an isolated skyrmion of finite energy must then have a faster-decaying profile. For any such profile, changing all lengths by $\lambda$ multiplies the anisotropy energy by $\lambda^2$ and leaves the gradient energy fixed. These two terms alone therefore drive shrinkage; a stable size needs another interaction.

\subsection{Soft magnitude}

Let $|\mathbf P|=Ps(r)$ with magnitude energy $U(1-s^2)^2$, where a rough $U$ is 0.5 eV/nm$^3$. If $e(r)$ is the gradient density at $s=1$, minimizing $s^2e+U(1-s^2)^2$ over $s^2$ gives $s^2=1-e/(2U)$. At the centre $e=4gP^2/R^2=0.143$ eV/nm$^3$, so $s=\sqrt{1-0.143}=0.93$. Using this $s(r)$ as a trial state at fixed $R$, and including its own gradient energy $(gP^2/2)s'^2$, gives 7.03 eV/nm, 2.3\% below the fixed-magnitude bound. The inequality therefore fails for soft polarization.

The local estimate reaches $s=0$ at the centre when $R=\sqrt{2gP^2/U}=1.5$ nm. It omits the gradient of $s$ and marks a scale, not a threshold. Where $\mathbf P=0$, $\mathbf n$ is undefined and $Q$ can change.

\subsection{Gradient anisotropy and lattice}

Suppose each $(\partial_iP_j)^2$ has its own coefficient. For such a diagonal form the bound survives with $g$ replaced by the smallest of them. For the Bloch skyrmion, $n_x=-yF$ and $n_y=xF$ with $F=2R/(r^2+R^2)$, so
\begin{equation}
(\partial_xn_x)^2+(\partial_yn_y)^2=\frac{2x^2y^2F'^2}{r^2}\ \longrightarrow\ \frac{r^2F'^2}{4}
\end{equation}
after averaging over angle. With $F'=-4Rr/(r^2+R^2)^2$ and $t=r^2/R^2$ its integral is $4\pi\int_0^\infty t^2dt/(1+t)^4=4\pi/3$, one sixth of $\int|\nabla\mathbf n|^2d^2r=8\pi$. Doubling the longitudinal coefficient, with the texture held fixed, raises $E$ by 17\%. Crystal symmetry also allows cross terms such as $h\,\partial_xP_x\,\partial_yP_y$, which the diagonal form omits. For the Bloch skyrmion $\partial_yn_y=-\partial_xn_x$, so $\int\partial_xn_x\,\partial_yn_y\,d^2r=-2\pi/3$ and $E=4\pi gP^2[1-h/(6g)]$. For $h>0$ this lies below $4\pi gP^2$ even when all diagonal coefficients equal $g$, so the smallest diagonal coefficient then no longer sets the bound.

On a square lattice of spacing $a$ take the bond energy $(gP^2/2)|\Delta\mathbf n|^2$. About the bond centre $\Delta\mathbf n=a\mathbf n'+a^3\mathbf n'''/24+\dots$, so $|\Delta\mathbf n|^2=a^2|\mathbf n'|^2+(a^4/12)\,\mathbf n'\cdot\mathbf n'''+\dots$. Replacing the sum by an integral and integrating by parts turns the correction into $-(a^4/12)|\mathbf n''|^2$: it is negative and of relative order $a^2/R^2$. For $a=0.4$ nm the lattice sum lies 0.17\% below the continuum value, and 0.04\% below at half that spacing.

\subsection{Comparison with the real case}

Polar skyrmions several nanometres across have been reported in PbTiO$_3$/SrTiO$_3$ superlattices, so the chosen size is in the right range. The estimate takes the texture as uniform along $z$ and leaves out the charge on the faces; neither simplification need hold in such a layer. For the stated inputs and the profile $w\propto z$, the soft trial state lowers the sum of gradient and magnitude energy by 2.3\%, the lattice lowers the gradient energy by 0.17\%, and doubling the longitudinal coefficient raises it by 17\%. Anisotropy and electrostatics are not small corrections, and they change the profile, so these percentages do not carry over. For the wall-bounded disc with $R=4$ nm and $\delta=\sqrt{gP^2/2K}=1.7$ nm the rigid gradient energy is 1.46 times the bound and softening lowers the energy by 4\%; for $\delta=1$ nm the figures are 2.14 and 9\%. The 7.2 eV/nm is thus a scale for the gradient part alone, and it inherits the uncertainty of $gP^2$.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Texture: Q ; E/(4 pi g P^2) (dimensionless)
  single, Bloch: -1.0000 ; 1.0000
  two, holomorphic: -2.0000 ; 2.0000
  two, antiholomorphic: +2.0000 ; 2.0000
  two, mixed: -2.0000 ; 2.5621
  one, wall profile: -1.0000 ; 1.7019
  pair of opposite Q: +0.0000 ; 1.9550
Same ratio, R=0.5 Neel and R=3 mixed helicity: 1.0000 ; 1.0000
Mixed texture, target w0: preimages ; signed count
  w0=0.05+0.02j: 4 ; +2
  w0=3.00+0.40j: 2 ; +2
Input P = 70 uC/cm2 ; g = 0.03 eV nm^3/e^2
Input R = 4 nm ; thickness = 6 nm
Input cell radius = 8 nm ; lattice = 0.4 nm
Input background permittivity = 10 ; T = 300 K
Input well depth = 0.5 ; K = 0.1 eV/nm^3
P in e/nm^2 = 4.369
g P^2 = 0.5727 eV/nm
Bound for |Q|=1 = 7.196 eV/nm = 0.7196 eV/angstrom
Bound times thickness = 43.2 eV
kT = 0.0259 eV ; layer bound/kT = 1670
Inside cell: energy fraction = 0.8000 ; Q = -0.8000
Neel radial field at r=R = 79.1 MV/cm
Neel electrostatic energy in cell = 2811 eV/nm
  divided by the bound = 391
Unscreened face-charge density = 17.3 eV/nm^3
Gradient density at centre = 0.143 eV/nm^3
Anisotropy energy, cell radius x1, x10, x100 = 16.3 ; 100.5 ; 193.0 eV/nm
Soft trial: central |P|/P = 0.926
Soft trial energy = 7.029 eV/nm, change -2.33 %
Local estimate: central |P| vanishes at R = 1.51 nm
Longitudinal share of Bloch energy = 0.1667
Lattice shift of energy = -0.166 %
  with half the lattice constant = -0.042 %
\end{verbatim}
